# Contrast, Geometry and Convergence of the Basic Fourier Scheme for Porous Conductors: a program that tests the result

```python
"""
Basic Fourier fixed-point scheme for two-phase heat conduction.

Result under test: with solid conductivity 1, pore conductivity 1/kappa and
reference (1 + 1/kappa)/2, a gradient mode is multiplied at each iteration by
    q (1 - 2 tau),   q = (kappa - 1)/(kappa + 1),
where tau is the fraction of the squared gradient of that mode in the solid.
The effective conductivity can need a number of iterations proportional to
kappa (thin resistive gaps are one example), while a compact pore can have a
finite limiting count.

Symbols: chi = solid indicator; P = projector on zero-mean gradients;
load = overlap of a mode with chi times the unit mean gradient;
residual = root-mean-square of P(k e); energy = cell mean of e.k.e.
All conductivities are in units of the solid conductivity.
"""
import numpy as np

TOL = 1.0e-4  # relative error allowed in effective conductivity


def layer_run(k, steps):
    """Direct iteration for layers normal to the mean gradient."""
    e = np.ones(len(k))
    reference = 0.5 * (k.max() + k.min())
    residuals, energies = [], []
    for _ in range(steps + 1):
        flux = k * e
        r = flux - flux.mean()
        residuals.append(np.sqrt(np.mean(r * r)))
        energies.append(np.mean(e * flux))
        e = e - r / reference
    return np.array(residuals), np.array(energies)


def residual_bound(n, kp):
    """Largest possible residual after n steps over all geometries."""
    q = (1.0 - kp) / (1.0 + kp)
    shape = 0.25 / (n + 1.0) * (n / (n + 1.0)) ** n
    return (1.0 - kp) * q**n * np.sqrt(shape)


class SquarePore:
    """Square pore, side 3/5 of the cell, on an odd periodic grid."""

    def __init__(self, size, method):
        self.size, self.method = size, method
        self.solid = np.ones((size, size), dtype=bool)
        side = 3 * size // 5
        start = (size - side) // 2
        self.solid[start:start + side, start:start + side] = False
        self.porosity = 1.0 - self.solid.mean()
        angle = 2.0 * np.pi * np.fft.fftfreq(size)
        if method == "difference":
            symbol = np.exp(1j * angle) - 1.0
        else:
            symbol = 1j * angle
        direction = np.array(np.meshgrid(symbol, symbol, indexing="ij"))
        length = np.sqrt(np.sum(abs(direction) ** 2, axis=0))
        length[0, 0] = 1.0
        self.direction = direction / length
        self.find_modes(angle)

    def find_modes(self, angle):
        """Modes from singular values of gradients restricted to the solid."""
        size = self.size
        wave = np.exp(1j * np.outer(np.arange(size), angle))
        waves = np.kron(wave, wave)[self.solid.ravel()] / size
        unit = self.direction.reshape(2, -1)
        fields = np.vstack([waves * unit[0], waves * unit[1]])[:, 1:]
        left, singular, _ = np.linalg.svd(fields, full_matrices=False)
        count = int(self.solid.sum())
        overlap = left[:count].conj().sum(axis=0) / size
        keep = singular > 1.0e-11  # below this only null modes and rounding
        self.tau = np.minimum(singular[keep] ** 2, 1.0)
        self.load2 = self.tau * abs(overlap[keep]) ** 2
        self.initial_share = self.load2 / self.tau
        self.initial_share = self.initial_share / self.initial_share.sum()

    def modal_terms(self, kp):
        stiffness = kp + (1.0 - kp) * self.tau
        return (1.0 - kp) ** 2 * self.load2 / stiffness

    def effective(self, kp):
        mean_k = 1.0 - self.porosity + kp * self.porosity
        return mean_k - self.modal_terms(kp).sum()

    def damping(self, n, kp):
        """Squared mode amplitudes after n steps, stable for large n."""
        edge = np.minimum(self.tau, 1.0 - self.tau)
        edge = np.clip(edge, 0.0, 0.5 - 1.0e-15)
        log_q = np.log1p(-kp) - np.log1p(kp)
        return np.exp(2.0 * n * (log_q + np.log1p(-2.0 * edge)))

    def energy_error(self, n, kp):
        return np.sum(self.modal_terms(kp) * self.damping(n, kp))

    def iterations(self, kp):
        target = TOL * self.effective(kp)
        if self.energy_error(0, kp) <= target:
            return 0
        low, high = 0, 1
        while self.energy_error(high, kp) > target:
            low, high = high, 2 * high
            assert high < 2**90, "modal error does not reach its target"
        while high - low > 1:
            middle = (low + high) // 2
            if self.energy_error(middle, kp) > target:
                low = middle
            else:
                high = middle
        return high

    def run(self, kp, steps):
        """Direct FFT iteration, without use of the modes."""
        k = np.where(self.solid, 1.0, kp)
        e = np.zeros((2, self.size, self.size))
        e[0] = 1.0
        reference = 0.5 * (1.0 + kp)
        residuals, energies = [], []
        for _ in range(steps + 1):
            flux = k * e
            transformed = np.fft.fft2(flux)
            along = np.sum(self.direction.conj() * transformed, axis=0)
            along[0, 0] = 0.0
            r = np.fft.ifft2(self.direction * along).real
            residuals.append(np.sqrt(np.mean(np.sum(r * r, axis=0))))
            energies.append(np.mean(np.sum(e * flux, axis=0)))
            e = e - r / reference
        return np.array(residuals), np.array(energies)

    def linear_solve(self, kp):
        """Effective conductivity from real-space derivative matrices."""
        size = self.size
        eye = np.eye(size)
        if self.method == "difference":
            derivative = np.roll(eye, 1, axis=1) - eye
        else:
            gap = np.subtract.outer(np.arange(size), np.arange(size))
            sine = np.sin(np.pi * gap / size)
            sine[gap == 0] = 1.0
            derivative = 0.5 * np.where(gap % 2 == 0, 1.0, -1.0) / sine
            derivative[gap == 0] = 0.0
        gradient = np.vstack([np.kron(derivative, eye),
                              np.kron(eye, derivative)])
        k = np.tile(np.where(self.solid, 1.0, kp).ravel(), 2)
        mean_field = np.repeat([1.0, 0.0], size**2)
        matrix = gradient.T @ (k[:, None] * gradient)
        matrix += 1.0 / size**2  # fixes the free additive constant
        potential = np.linalg.solve(matrix, -gradient.T @ (k * mean_field))
        field = mean_field + gradient @ potential
        return np.sum(k * field**2) / size**2


print("Unit of conductivity: solid conductivity k_s")
print(f"relative tolerance on k_eff = {TOL:.1e} (dimensionless)")

# Thin gaps of fixed thermal resistance: gap fraction = 1/kappa.
print("GAP LAYERS: contrast, iterations, iterations/contrast, k_eff/k_s")
gap_counts = []
for kappa in (64, 256, 1024):
    k = np.ones(kappa)
    k[0] = 1.0 / kappa
    exact = 1.0 / np.mean(1.0 / k)
    _, energy = layer_run(k, 2 * kappa)
    measured = int(np.flatnonzero(energy / exact - 1.0 <= TOL)[0])
    phi, kp = 1.0 / kappa, 1.0 / kappa
    factor = (kappa - 1) / (kappa + 1) * (1.0 - 2.0 * phi)
    lam = kp + (1.0 - kp) * phi
    start = (1.0 - kp) ** 2 * phi * (1.0 - phi) / lam / exact
    predicted = int(np.ceil(np.log(TOL / start) / (2.0 * np.log(factor))))
    assert abs(measured - predicted) <= 1
    gap_counts.append(measured)
    print(f"{kappa:5d} {measured:6d} {measured / kappa:.4f} {exact:.5f}")
assert abs(gap_counts[2] / gap_counts[1] - 4.0) < 0.08

# A small absolute residual need not mean an accurate conductivity.
kappa = 16384
k = np.ones(kappa)
k[0] = 1.0 / kappa
residual, energy = layer_run(k, 0)
exact = 1.0 / np.mean(1.0 / k)
assert residual[0] < 0.01 and energy[0] / exact > 1.9
print(f"false stop: contrast = {kappa}, iterations = 0")
print(f"  residual = {residual[0]:.5f} k_s (unit mean gradient)")
print(f"  estimate = {energy[0]:.5f} k_s, true k_eff = {exact:.5f} k_s")

# Search over insulating layers for the largest residual after 12 steps.
steps = 12
largest, largest_phi = 0.0, 0.0
for pore_cells in range(1, 200):
    k = np.ones(200)
    k[:pore_cells] = 0.0
    value = layer_run(k, steps)[0][-1]
    if value > largest:
        largest, largest_phi = value, pore_cells / 200
bound = residual_bound(steps, 0.0)
assert 0.999 * bound < largest <= bound * (1.0 + 1.0e-12)
print(f"insulating layers after {steps} steps: largest residual "
      f"= {largest:.6f} k_s")
print(f"  at gap fraction {largest_phi:.3f}; bound = {bound:.6f} k_s")

models = {}
for method in ("difference", "collocation"):
    for size in (15, 25):
        model = SquarePore(size, method)
        models[method, size] = model
        # Sum rule for the loads; near-solid modes may only be left out.
        safe = 1.0 - model.tau > 1.0e-9
        tau = model.tau[safe]
        load_sum = np.sum(model.load2[safe] / (tau * (1.0 - tau)))
        assert load_sum <= 1.0 + 1.0e-6
        # Direct iteration against the modal formulas.
        kp = 0.01
        residual, energy = model.run(kp, 40)
        for n in (0, 1, 5, 20, 40):
            modal_r = (1.0 - kp) * np.sqrt(
                np.sum(model.load2 * model.damping(n, kp)))
            modal_e = model.effective(kp) + model.energy_error(n, kp)
            assert abs(residual[n] - modal_r) < 1.0e-9
            assert abs(energy[n] - modal_e) < 1.0e-9
            assert residual[n] <= residual_bound(n, kp) + 1.0e-12
        # Separate linear solve at contrast 1000.
        assert abs(model.linear_solve(1.0e-3)
                   - model.effective(1.0e-3)) < 1.0e-8

print(f"SQUARE PORE: porosity = {models['difference', 25].porosity:.2f}")
print("25 x 25 grid: contrast, then iterations and k_eff/k_s for")
print("  forward differences | Fourier collocation | worst-case count")
table = {}
for kappa in (10.0, 100.0, 1.0e3, 1.0e4, 1.0e6, np.inf):
    kp = 0.0 if np.isinf(kappa) else 1.0 / kappa
    row, limits = [], []
    for method in ("difference", "collocation"):
        model = models[method, 25]
        count = model.iterations(kp)
        table[method, kappa] = count
        row.append(f"{count:8d} {model.effective(kp):.5f}")
        if kp > 0.0:
            ratio = model.energy_error(0, kp) / model.effective(kp) / TOL
            log_q = np.log1p(-kp) - np.log1p(kp)
            limit = int(np.ceil(np.log(ratio) / (-2.0 * log_q)))
            assert count <= limit
            limits.append(limit)
    worst = str(max(limits)) if limits else "unbounded"
    print(f"{kappa:9.0f} | {row[0]} | {row[1]} | {worst}")

print("Insulating pore: method, grid side, iterations, k_eff/k_s,")
print("  slowest excited edge distance, error share with tau < 0.05")
edges, shares = {}, {}
for (method, size), model in models.items():
    visible = model.initial_share > 1.0e-6
    edge = np.minimum(model.tau, 1.0 - model.tau)[visible].min()
    share = model.initial_share[model.tau < 0.05].sum()
    edges[method, size], shares[method, size] = edge, share
    print(f"{method:11s} {size:2d} {model.iterations(0.0):8d} "
          f"{model.effective(0.0):.5f} {edge:.3e} {share:.3e}")

# Finite limit for differences, checked by a direct zero-conductivity run.
model = models["difference", 25]
limit_count = model.iterations(0.0)
assert limit_count <= 1.1 * table["difference", 1.0e4] + 1
_, energy = model.run(0.0, limit_count)
relative = energy / model.effective(0.0) - 1.0
assert relative[-1] <= TOL * (1.0 + 1.0e-6)
assert relative[-2] > TOL * (1.0 - 1.0e-6)
print(f"direct insulating run, differences: step {limit_count}, "
      f"relative error = {relative[-1]:.3e}")

# Collocation has slower excited modes and therefore a larger count.
for size in (15, 25):
    assert edges["collocation", size] < edges["difference", size]
    assert shares["collocation", size] > shares["difference", size]
assert table["collocation", np.inf] > table["difference", np.inf]

print("done: every assertion held")
```

It prints:

```
Unit of conductivity: solid conductivity k_s
relative tolerance on k_eff = 1.0e-04 (dimensionless)
GAP LAYERS: contrast, iterations, iterations/contrast, k_eff/k_s
   64     73 1.1406 0.50394
  256    294 1.1484 0.50098
 1024   1178 1.1504 0.50024
false stop: contrast = 16384, iterations = 0
  residual = 0.00781 k_s (unit mean gradient)
  estimate = 0.99994 k_s, true k_eff = 0.50002 k_s
insulating layers after 12 steps: largest residual = 0.085779 k_s
  at gap fraction 0.020; bound = 0.085788 k_s
SQUARE PORE: porosity = 0.36
25 x 25 grid: contrast, then iterations and k_eff/k_s for
  forward differences | Fourier collocation | worst-case count
       10 |        5 0.53264 |        5 0.53290 | 20
      100 |        6 0.45789 |       41 0.45818 | 208
     1000 |        7 0.44984 |      417 0.44904 | 2090
    10000 |        7 0.44902 |     5651 0.44663 | 20934
  1000000 |        7 0.44894 |   426038 0.44325 | 2099530
      inf |        7 0.44893 | 1416516771719708 0.43369 | unbounded
Insulating pore: method, grid side, iterations, k_eff/k_s,
  slowest excited edge distance, error share with tau < 0.05
difference  15        7 0.44817 1.488e-01 0.000e+00
difference  25        7 0.44893 1.473e-01 0.000e+00
collocation 15 238309919 0.43362 4.952e-09 8.196e-02
collocation 25 1416516771719708 0.43369 6.989e-16 7.888e-02
direct insulating run, differences: step 7, relative error = 3.942e-05
done: every assertion held
```
